\section*{Problem: does a separated electron pair come back as a singlet?}

A model InAs nanowire double dot holds one electron in each dot. The pair starts in the spin singlet
\begin{equation}
|S\rangle=\frac{|\uparrow\downarrow\rangle-|\downarrow\uparrow\rangle}{\sqrt2}.
\end{equation}
The electrons stay apart for a time $t$. A measurement then asks whether their joint spin state is still $|S\rangle$. The singlet return probability $P_S(t)$ is the probability of the answer yes, averaged over many runs.

\subsection*{Premises}
\begin{itemize}
\item The exchange coupling is $J=0$ during the separation.
\item Separating and rejoining the electrons leaves the spin state unchanged.
\item Both dots have the same isotropic $g$ factor.
\item Electron $i$ feels the applied field $\mathbf B$ plus a nuclear field $\mathbf b_i$, which is static within a run and drawn anew for each run.
\item The Cartesian components of $\mathbf b_1$ and $\mathbf b_2$ are independent Gaussian variables of zero mean. Each component of $\mathbf b_i$ has standard deviation $\beta_i$.
\end{itemize}

\subsection*{Data}
All device parameters are assumed values of the model: $|g|=8$, and two gate tunings.
\begin{itemize}
\item Tuning A, unequal dots: $\beta_1=0.6$ mT and $\beta_2=0.8$ mT.
\item Tuning B, equal dots: $\beta_1=\beta_2=0.6$ mT.
\end{itemize}
The separation time in parts (a) and (b) is $t=3$ ns.

\subsection*{Questions}
\begin{enumerate}
\item[(a)] For tuning A in the limit of large $B$ at fixed $t$, find $P_S(t)$, its decay time and its saturation value.
\item[(b)] For tuning B at $B=0$, find $P_S(t)$ and its saturation value.
\item[(c)] For tuning B at $B=0$, when is $P_S$ smallest, and how small is it? What does the large-field limit give for the same dots at that time?
\end{enumerate}

\section*{Solution}

\subsection*{Step 1. Turn the fields into precession rates}

Let $\mathbf S_i$ be the spin operator of electron $i$, including its factor $\hbar$. The Hamiltonian is
\begin{equation}
H=\sum_{i=1,2}\boldsymbol\Omega_i\cdot\mathbf S_i,\qquad
\boldsymbol\Omega_i=\frac{g\mu_B}{\hbar}\,(\mathbf B+\mathbf b_i).
\end{equation}
Write $\boldsymbol\omega_i=g\mu_B\mathbf b_i/\hbar$ for the nuclear part. Each of its components has the standard deviation
\begin{equation}
\sigma_i=\frac{|g|\mu_B\beta_i}{\hbar},
\end{equation}
which is an angular frequency. With $\mu_B/\hbar=0.08794$ ns$^{-1}$ mT$^{-1}$, tuning A has
\begin{equation}
\sigma_1=0.422\ \mathrm{ns}^{-1},\qquad
\sigma_2=0.563\ \mathrm{ns}^{-1},
\end{equation}
and tuning B has $\sigma=0.422$ ns$^{-1}$ in both dots.

\subsection*{Step 2. Write the return probability with rotations}

\textbf{Predict.} Each spin precesses about its own field. Which property of the two rotations can $P_S$ depend on? Consider what happens if both spins turn in the same way.

The Heisenberg equation gives $d\mathbf S_i/dt=\boldsymbol\Omega_i\times\mathbf S_i$. Hence $S_{i,a}(t)=\sum_b R^{(i)}_{ab}S_{i,b}$, where $R^{(i)}$ is the rotation by the angle $\Omega_i t$ about the unit vector $\mathbf n_i=\boldsymbol\Omega_i/\Omega_i$. The projector on the singlet is
\begin{equation}
|S\rangle\langle S|=\frac14-\frac{\mathbf S_1\cdot\mathbf S_2}{\hbar^2}.
\end{equation}
In the singlet, $\langle S_{1,b}S_{2,c}\rangle=-\hbar^2\delta_{bc}/4$. Taking the expectation value of the evolved projector in the initial state gives, for one run,
\begin{equation}
p=\frac14\Bigl[1+\sum_{a,b}R^{(1)}_{ab}R^{(2)}_{ab}\Bigr].
\end{equation}
The sum is the trace of the relative rotation $R^{(1)T}R^{(2)}$. If both spins turn in the same way, the trace is 3 and $p=1$. The singlet is lost through the difference between the two rotations.

\subsection*{Step 3. Large field}

\textbf{Predict.} The applied field points along $z$. Which components of the nuclear fields survive in the relative rotation when $B$ grows?

Choose $z$ along $g\mathbf B$ and let $\Omega_B=|g|\mu_B B/\hbar$. The precession rate is
\begin{equation}
\Omega_i=\sqrt{(\Omega_B+\omega_{i,z})^2+\omega_{i,x}^2+\omega_{i,y}^2}.
\end{equation}
As $\Omega_B\to\infty$, the difference $\Omega_i-\Omega_B$ tends to $\omega_{i,z}$, and $\mathbf n_i$ tends to the $z$ direction. At fixed $t$ the relative rotation therefore becomes a turn about $z$ by the angle $(\omega_{2,z}-\omega_{1,z})t$. Its trace gives
\begin{equation}
p=\frac14\bigl[2+2\cos(\omega_{1,z}-\omega_{2,z})t\bigr]
=\frac12\bigl[1+\cos(\omega_{1,z}-\omega_{2,z})t\bigr].
\end{equation}
The common rate $\Omega_B$ has cancelled.

\textbf{Predict.} Now average over runs. Do the variances of the two nuclear fields add or subtract?

The difference of two independent Gaussian variables is Gaussian, and its variance is the sum $\sigma_1^2+\sigma_2^2$. For a Gaussian variable $\delta$ of zero mean and variance $s^2$, $\langle\cos\delta t\rangle=e^{-s^2t^2/2}$. Hence
\begin{equation}
P_S(t)=\frac12\Bigl[1+e^{-(\sigma_1^2+\sigma_2^2)t^2/2}\Bigr]
\qquad(B\to\infty\ \text{at fixed }t).
\end{equation}

\textbf{Numbers for (a).} The exponential falls to $1/e$ at
\begin{equation}
T=\sqrt{\frac{2}{\sigma_1^2+\sigma_2^2}}=2.01\ \mathrm{ns}.
\end{equation}
At $t=3$ ns the exponent is $-(t/T)^2=-2.23$, so
\begin{equation}
P_S=0.554.
\end{equation}
For $t\gg T$ the exponential vanishes and $P_S$ saturates at $1/2$. The order of the limits is large $B$ first, long $t$ second.

\subsection*{Step 4. Zero field}

\textbf{Predict.} Without an applied field, no direction in space is preferred. What form must the average of the matrix $R^{(i)}$ take?

The rotation matrix for the angle $\omega_i t$ about $\mathbf n_i$ is
\begin{equation}
R^{(i)}_{ab}=\cos(\omega_it)\,\delta_{ab}
+[1-\cos(\omega_it)]\,n_{i,a}n_{i,b}
-\sin(\omega_it)\sum_c\epsilon_{abc}n_{i,c}.
\end{equation}
For an isotropic Gaussian vector, the direction is independent of the length $\omega_i$, with $\langle n_{i,a}n_{i,b}\rangle=\delta_{ab}/3$ and $\langle n_{i,c}\rangle=0$. The average is thus a multiple of the unit matrix:
\begin{equation}
\langle R^{(i)}_{ab}\rangle=f_i(t)\,\delta_{ab},\qquad
f_i(t)=\frac13\bigl[1+2\langle\cos\omega_it\rangle\bigr].
\end{equation}
The function $f_i$ is the fraction of an initial spin polarization that remains, on average, along its original direction. It starts at $f_i(0)=1$.

The length of the vector has the Maxwell distribution, so
\begin{equation}
\langle\cos\omega t\rangle=\sqrt{\frac2\pi}\int_0^\infty
\frac{\omega^2}{\sigma^3}\,e^{-\omega^2/2\sigma^2}\cos(\omega t)\,d\omega .
\end{equation}

\textbf{Predict.} The factor $\omega^2$ is the obstacle. Which operation on $\cos\omega t$ produces it?

Two time derivatives produce $-\omega^2\cos\omega t$. The integrand is even in $\omega$, so the integral can be extended to the whole axis at half weight. This gives
\begin{equation}
\langle\cos\omega t\rangle=-\frac1{\sigma^2}\frac{d^2}{dt^2}e^{-\sigma^2t^2/2}
=(1-\sigma^2t^2)\,e^{-\sigma^2t^2/2},
\end{equation}
and therefore
\begin{equation}
f(t)=\frac13\Bigl[1+2(1-\sigma^2t^2)e^{-\sigma^2t^2/2}\Bigr].
\end{equation}

The nuclear fields of the two dots are independent, so the average of $R^{(1)}_{ab}R^{(2)}_{ab}$ is the product of the averages. The sum over $a$ and $b$ has three nonzero terms, each equal to $f_1f_2$. For equal dots $f_1=f_2=f$, and
\begin{equation}
P_S(t)=\frac14+\frac34\,f(t)^2\qquad(B=0).
\end{equation}

\textbf{Numbers for (b).} At $t=3$ ns, $\sigma t=1.27$ and $f=0.153$. The return probability is
\begin{equation}
P_S=0.268.
\end{equation}

\textbf{Predict.} Four spin states are available to the pair. Will $P_S$ settle at $1/4$?

At long times the Gaussian factor vanishes and $f\to1/3$. Hence
\begin{equation}
P_S\to\frac14+\frac34\cdot\frac19=\frac13 .
\end{equation}
The excess over $1/4$ comes from the static nature of the fields. Each spin keeps its component along its own nuclear field, and this conserved part leaves $f$ at $1/3$ instead of zero.

\subsection*{Step 5. The minimum}

\textbf{Predict.} The value found in (b) is already below $1/3$. What must the curve do later?

It must rise again to reach its limit. With $x=\sigma t$, the slope is
\begin{equation}
\frac{df}{dx}=\frac23\,x\,(x^2-3)\,e^{-x^2/2}.
\end{equation}
Thus $f$ falls until $x=\sqrt3$ and rises afterwards. Its lowest value is
\begin{equation}
f_{\min}=\frac13\bigl(1-4e^{-3/2}\bigr)=0.0358.
\end{equation}
Since this is positive, $f^2$ and $P_S$ have their minimum at the same time.

\textbf{Numbers for (c).} The minimum lies at
\begin{equation}
t_{\min}=\frac{\sqrt3}{\sigma}=4.10\ \mathrm{ns},
\end{equation}
where
\begin{equation}
P_S=\frac14+\frac34f_{\min}^2=0.2510.
\end{equation}

\textbf{Predict.} Keep the same dots and the same separation time, but go to the large-field limit. Does the return probability rise or fall?

With $\sigma_1=\sigma_2=\sigma$ and $\sigma^2t_{\min}^2=3$, the formula of Step 3 gives
\begin{equation}
P_S=\frac12\bigl(1+e^{-3}\bigr)=0.525.
\end{equation}
It rises. In the large-field limit the spin components along $z$ are conserved, so the singlet mixes with the triplet $T_0$ alone. At $B=0$ the nuclear fields couple it to all three triplets.

\section*{Answers}

\begin{center}
\begin{tabular}{llll}
Case & Time (ns) & $P_S$ & Limit at long $t$\\
\hline
(a) tuning A, $B\to\infty$ & 3 & 0.554 & $1/2$\\
(b) tuning B, $B=0$ & 3 & 0.268 & $1/3$\\
(c) tuning B, $B=0$ & 4.10 & 0.2510 & $1/3$\\
(c) tuning B, $B\to\infty$ & 4.10 & 0.525 & $1/2$
\end{tabular}
\end{center}